# Nonnegative regularised deconvolution of rinse-tank tracer records with a bypass: verification in Python

```python
"""
Result under test: the residence-time distribution E(s) of a rinse tank,
    outlet(t) = integral of E(s) inlet(t-s) ds,   E >= 0,
is recovered from noisy conductivities by nonnegative regularised
deconvolution. E is one bypass atom plus a smooth density on hat functions.
Synthetic truth: stirred tank (volume V) with a delayed bypass (fraction b).
w: coefficients [atom, spacing*density]; X: design matrix; G: inlet-noise
Gram matrix; P: second-difference penalty; lam: its strength.
Times in s, volumes in L, conductivities in uS/cm above the feed baseline.
"""
import numpy as np
from scipy.constants import g as gravity
from scipy.integrate import solve_ivp
from scipy.linalg import cholesky, solve_triangular, toeplitz
from scipy.optimize import nnls

rng = np.random.default_rng(12)
volume, flow, bypass, delay = 40.0, 0.5, 0.20, 3.0
peak, dose_time = 1000.0, 8.0
sig_x, sig_y = 5.0, 5.0
n_rec, max_lag, spacing = 900, 700, 10
probe_time = 2.0
tau = volume / ((1 - bypass) * flow)


def dose(t):
    s = np.maximum(t, 0.0) / dose_time
    return peak * s * np.exp(1 - s)


def simulate(bypass_delay, t_end=2000):
    """Outlet from the tank balance; also seen through a slow probe."""
    def outlet(t, c):
        return bypass * dose(t - bypass_delay) + (1 - bypass) * c

    def rates(t, state):
        c, seen = state
        return [(dose(t) - c) / tau, (outlet(t, c) - seen) / probe_time]

    t = np.arange(t_end, dtype=float)
    sol = solve_ivp(rates, (0, t[-1]), [0.0, 0.0], t_eval=t,
                    rtol=1e-8, atol=1e-8, max_step=2.0)
    return t, outlet(t, sol.y[0]), sol.y[1]


def kernels(h, lag):
    """Columns: atom at the given lag, then hats with trapezoid weights."""
    k = np.arange(max_lag + 1)
    knots = np.arange(0, max_lag + 1, h)
    hats = np.maximum(0, 1 - np.abs(k[:, None] - knots) / h) / h
    hats[0] *= 0.5
    hats[-1] *= 0.5
    return np.column_stack([(k == lag).astype(float), hats])


def design(x, K):
    return toeplitz(x, np.zeros(len(K))) @ K


def noise_gram(K, n):
    weight = np.maximum(n - np.arange(len(K)), 0)
    return K.T @ (weight[:, None] * K)


def penalty(K):
    m = K.shape[1]
    D = np.diff(np.eye(m - 1), n=2, axis=0)
    P = np.zeros((m, m))
    P[1:, 1:] = D.T @ D
    return P


def minimise(H, rhs):
    """Minimum of w.H.w - 2 w.rhs over w >= 0."""
    R = cholesky(H)
    z = solve_triangular(R, rhs, trans='T')
    return nnls(R, z, maxiter=5000)[0]


def free_dof(H, S, w):
    F = np.flatnonzero(w > 0)
    return np.trace(np.linalg.solve(H[np.ix_(F, F)], S[np.ix_(F, F)]))


def summary(w, K):
    """Bypass fraction, total mass, mean residence time."""
    mass = K.sum(0) @ w
    return np.array([w[0], mass, np.arange(len(K)) @ K @ w / mass])


# Synthetic truth and its moments
t_long, y_long, slow_long = simulate(delay)
x_long = dose(t_long)


def first_moment(f):
    return (t_long @ f) / f.sum()


true_mean = (volume + bypass * flow * delay) / flow
moment_mean = first_moment(y_long) - first_moment(x_long)
assert abs(moment_mean - true_mean) < 0.1
probe_shift = first_moment(slow_long) - first_moment(y_long)
assert abs(probe_shift - probe_time) < 0.05
x0, y0, y_slow = x_long[:n_rec], y_long[:n_rec], slow_long[:n_rec]
x = x0 + sig_x * rng.standard_normal(n_rec)
y = y0 + sig_y * rng.standard_normal(n_rec)

# Inlet-noise Gram matrix against an explicit sum over unit impulses
n_small = 120
K_small = kernels(spacing, 3)[:n_small, :8]
explicit = np.zeros((8, 8))
for m in range(n_small):
    impulse = np.zeros(n_small)
    impulse[m] = 1.0
    A = design(impulse, K_small)
    explicit += A.T @ A
assert np.allclose(explicit, noise_gram(K_small, n_small), rtol=1e-9)

# Choice of bypass lag and penalty strength by the estimated risk
lams = 10 ** np.arange(4, 11.1, 0.5)
lags = np.arange(0, 9)
risk = np.zeros((len(lags), len(lams)))
for i, lag in enumerate(lags):
    K = kernels(spacing, lag)
    X = design(x, K)
    S = X.T @ X
    H0 = S - sig_x**2 * noise_gram(K, n_rec)
    P = penalty(K)
    for j, lam in enumerate(lams):
        H = H0 + lam * P
        w = minimise(H, X.T @ y)
        rss = np.sum((y - X @ w) ** 2)
        risk[i, j] = (rss - n_rec * sig_y**2
                      + 2 * sig_y**2 * free_dof(H, S, w))
best = int(np.argmin(risk.min(axis=1)))
lag = int(lags[best])
allowed = risk[best] <= risk[best].min() + 2 * sig_y**2
lam = lams[np.flatnonzero(allowed)[-1]]
other_lags = np.delete(risk.min(axis=1), best)
lag_margin = (other_lags.min() - risk[best].min()) / sig_y**2
assert lag == delay

# The chosen fit and its optimality conditions
K = kernels(spacing, lag)
G, P = noise_gram(K, n_rec), penalty(K)
X = design(x, K)
S = X.T @ X
H = S - sig_x**2 * G + lam * P
rhs = X.T @ y
w = minimise(H, rhs)
slope = H @ w - rhs
scale = np.abs(rhs).max()
assert slope.min() > -1e-6 * scale
assert np.abs(slope[w > 0]).max() < 1e-6 * scale
b_fit, mass_fit, mean_fit = summary(w, K)
res_ratio = np.mean((y - X @ w) ** 2) / sig_y**2
res_expected = 1 + (sig_x / sig_y) ** 2 * np.sum((K @ w) ** 2)
assert abs(res_ratio - res_expected) < 0.2
assert abs(b_fit - bypass) < 0.02
assert abs(mass_fit - 1) < 0.04
assert abs(mean_fit - true_mean) < 8

# Degrees of freedom: finite changes of rhs = X.T @ y, then Stein's identity
dof = free_dof(H, S, w)
step = 0.1
dof_fd = 0.0
for k in range(len(w)):
    moved = rhs.copy()
    moved[k] += step
    dof_fd += (minimise(H, moved) - w) @ S[:, k] / step
assert abs(dof_fd - dof) < 0.02 * dof
w_ref = minimise(H, X.T @ y0)
cov, dofs = [], []
for _ in range(200):
    eps = sig_y * rng.standard_normal(n_rec)
    w_e = minimise(H, X.T @ (y0 + eps))
    cov.append(eps @ (X @ (w_e - w_ref)) / sig_y**2)
    dofs.append(free_dof(H, S, w_e))
gap = np.array(cov) - np.array(dofs)
assert abs(gap.mean()) < 4 * gap.std() / np.sqrt(len(gap))

# Density against truth, and against weaker methods
knots = np.arange(0, max_lag + 1, spacing)
true_density = (1 - bypass) / tau * np.exp(-knots / tau)


def density_error(v):
    diff = v[1:] / spacing - true_density
    return np.linalg.norm(diff) / np.linalg.norm(true_density)


w_plain = np.linalg.lstsq(X, y, rcond=None)[0]
w_nonneg = nnls(X, y, maxiter=5000)[0]
w_smooth = np.linalg.solve(H, rhs)
err_fit, err_plain = density_error(w), density_error(w_plain)
assert err_fit < 0.5 * err_plain
w_noatom = minimise(H[1:, 1:], rhs[1:])
res_noatom = np.mean((y - X[:, 1:] @ w_noatom) ** 2) / sig_y**2
assert res_noatom > 1.5 * res_ratio


def estimate(xr, yr, Kr=K, lam_r=lam, sx=sig_x):
    Xr = design(xr, Kr)
    Hr = (Xr.T @ Xr - sx**2 * noise_gram(Kr, n_rec)
          + lam_r * penalty(Kr))
    return summary(minimise(Hr, Xr.T @ yr), Kr)


# Repeated records at the example's noise
runs = np.array([estimate(x0 + sig_x * rng.standard_normal(n_rec),
                          y0 + sig_y * rng.standard_normal(n_rec))
                 for _ in range(40)])
run_mean, run_sd = runs.mean(0), runs.std(0, ddof=1)
assert abs(run_mean[0] - bypass) < 0.01
assert abs(run_mean[1] - 1) < 0.02
assert abs(run_mean[2] - true_mean) < 4

# Inlet-noise bias at a fourfold noisier inlet, paired with a clean inlet
sig_big = 4 * sig_x
raw, corrected = [], []
for _ in range(40):
    xr = x0 + sig_big * rng.standard_normal(n_rec)
    yr = y0 + sig_y * rng.standard_normal(n_rec)
    clean = estimate(x0, yr, sx=0.0)[0]
    raw.append(estimate(xr, yr, sx=0.0)[0] - clean)
    corrected.append(estimate(xr, yr, sx=sig_big)[0] - clean)
bias_raw, bias_cor = np.mean(raw), np.mean(corrected)
bias_se = np.std(corrected, ddof=1) / np.sqrt(len(corrected))
assert bias_raw < 0 and abs(bias_cor) < 0.4 * abs(bias_raw)

# Mesh refinement at the same continuum penalty
base = np.array([b_fit, mass_fit, mean_fit])
fine = estimate(x, y, kernels(spacing // 2, lag), lam * 2**5)
mesh_shift = fine - base
assert abs(mesh_shift[0]) < 0.005 and abs(mesh_shift[2]) < 1.0

# Neglected effects, each added to the same noisy record
limit_molar, root_slope = 150.0, 95.0   # rough KCl values in water


def molar(s):
    return s * 1e-6 / limit_molar * 1000


def curved(s):
    return s * (1 - root_slope / limit_molar * np.sqrt(molar(s)))


temp_gap, temp_coeff, offset = 0.5, 0.02, 1.0
y_half = simulate(delay + 0.5, n_rec)[1]
effects = {
    "curved conductivity": estimate(x + curved(x0) - x0,
                                    y + curved(y0) - y0) - base,
    "0.5 K probe difference": estimate(
        x, y + temp_gap * temp_coeff * y0) - base,
    "2 s outlet probe": estimate(x, y + y_slow - y0) - base,
    "1 uS/cm outlet offset": estimate(x, y + offset) - base,
    "half-sample delay": estimate(x, y + y_half - y0) - base,
}
density_per_molar, depth, jet_area = 0.046, 0.4, 1e-3  # 1/(mol/L), m, m2
buoyant = np.sqrt(gravity * density_per_molar * molar(peak) * depth)
jet = flow * 1e-3 / jet_area

tank_mass = K[:, 1:].sum(0) @ w[1:]
tau_fit = np.arange(len(K)) @ K[:, 1:] @ w[1:] / tank_mass
assert abs(tau_fit - tau) < 10

print(f"volume {volume:.0f} L, flow {flow:.1f} L/s, V/Q {volume/flow:.1f} s")
print(f"true bypass {bypass:.2f}, delay {delay:.1f} s, tau {tau:.1f} s")
print(f"dose peak {peak:.0f} uS/cm, dose time {dose_time:.0f} s")
print(f"noise inlet {sig_x:.0f}, outlet {sig_y:.0f} uS/cm")
print(f"record {n_rec} s, lag window {max_lag} s, knots {spacing} s")
print(f"mean time: volume rule {true_mean:.2f}, moments {moment_mean:.2f} s")
print(f"slow probe moment shift {probe_shift:.3f} s")
print(f"chosen lag {lag} s, next lag's risk higher by {lag_margin:.1f} sig_y^2")
print(f"chosen lambda {lam:.2e} (uS/cm)^2")
for l, r in zip(lams[::2], risk[best][::2]):
    print(f"  lambda {l:.0e}: risk/sig_y^2 {r/sig_y**2:.2f}")
print(f"degrees of freedom {dof:.3f}, by finite changes {dof_fd:.3f}")
print(f"Stein ensemble: covariance {np.mean(cov):.2f}, dof {np.mean(dofs):.2f}")
print(f"residual/sig_y^2 {res_ratio:.3f}, expected {res_expected:.3f}")
print(f"same without bypass atom {res_noatom:.2f}")
print(f"recovered bypass {b_fit:.4f}, total mass {mass_fit:.4f}")
print(f"recovered mean time {mean_fit:.2f} s, stirred time {tau_fit:.2f} s")
print("density in 1e-3/s: lag, recovered, true")
for s in (0, 50, 100, 200, 300, 500):
    j = s // spacing
    print(f"  {s:3d} s {1e3*w[1+j]/spacing:7.3f} {1e3*true_density[j]:7.3f}")
print(f"relative density error: full method {err_fit:.3f}")
print(f"  plain {err_plain:.3f}, nonnegative only {density_error(w_nonneg):.3f}")
print(f"  smoothing only {density_error(w_smooth):.3f}")
print(f"40 records, bypass {run_mean[0]:.4f} sd {run_sd[0]:.4f}")
print(f"  mass {run_mean[1]:.4f} sd {run_sd[1]:.4f}")
print(f"  mean time {run_mean[2]:.2f} sd {run_sd[2]:.2f} s")
print(f"inlet noise {sig_big:.0f} uS/cm: bypass bias raw {bias_raw:.5f}")
print(f"  corrected {bias_cor:.5f}, standard error {bias_se:.5f}")
print(f"knots 5 s: bypass {mesh_shift[0]:+.5f}, mass {mesh_shift[1]:+.5f}, "
      f"mean {mesh_shift[2]:+.3f} s")
print("neglected effects: shift of bypass, mass, mean time (s)")
for name, d in effects.items():
    print(f"  {name}: {d[0]:+.4f} {d[1]:+.4f} {d[2]:+.2f}")
print(f"peak tracer {1e3*molar(peak):.1f} mmol/L")
print(f"buoyant speed {100*buoyant:.1f} cm/s, inlet jet {100*jet:.0f} cm/s")
print(f"hundredfold dilution: recovered {tau_fit*np.log(100):.0f} s, "
      f"true {tau*np.log(100):.0f} s")
print(f"  without bypass {volume/flow*np.log(100):.0f} s")
print("PASS")
```

Output:

```
volume 40 L, flow 0.5 L/s, V/Q 80.0 s
true bypass 0.20, delay 3.0 s, tau 100.0 s
dose peak 1000 uS/cm, dose time 8 s
noise inlet 5, outlet 5 uS/cm
record 900 s, lag window 700 s, knots 10 s
mean time: volume rule 80.60, moments 80.60 s
slow probe moment shift 1.976 s
chosen lag 3 s, next lag's risk higher by 95.4 sig_y^2
chosen lambda 3.16e+08 (uS/cm)^2
  lambda 1e+04: risk/sig_y^2 102.93
  lambda 1e+05: risk/sig_y^2 88.56
  lambda 1e+06: risk/sig_y^2 83.50
  lambda 1e+07: risk/sig_y^2 79.27
  lambda 1e+08: risk/sig_y^2 74.16
  lambda 1e+09: risk/sig_y^2 79.88
  lambda 1e+10: risk/sig_y^2 144.00
  lambda 1e+11: risk/sig_y^2 637.73
degrees of freedom 13.600, by finite changes 13.600
Stein ensemble: covariance 14.18, dof 13.53
residual/sig_y^2 1.052, expected 1.049
same without bypass atom 10.52
recovered bypass 0.2061, total mass 1.0013
recovered mean time 79.01 s, stirred time 98.71 s
density in 1e-3/s: lag, recovered, true
    0 s   7.569   8.000
   50 s   4.875   4.852
  100 s   2.987   2.943
  200 s   1.081   1.083
  300 s   0.398   0.398
  500 s   0.020   0.054
relative density error: full method 0.030
  plain 0.317, nonnegative only 0.298
  smoothing only 0.030
40 records, bypass 0.2037 sd 0.0016
  mass 1.0012 sd 0.0085
  mean time 80.84 sd 2.23 s
inlet noise 20 uS/cm: bypass bias raw -0.01076
  corrected -0.00008, standard error 0.00024
knots 5 s: bypass -0.00000, mass +0.00001, mean +0.007 s
neglected effects: shift of bypass, mass, mean time (s)
  curved conductivity: +0.0059 +0.0251 +0.43
  0.5 K probe difference: +0.0020 +0.0100 -0.00
  2 s outlet probe: -0.0493 +0.0066 +1.37
  1 uS/cm outlet offset: +0.0007 +0.0329 +8.51
  half-sample delay: -0.0056 +0.0025 -0.12
peak tracer 6.7 mmol/L
buoyant speed 3.5 cm/s, inlet jet 50 cm/s
hundredfold dilution: recovered 455 s, true 461 s
  without bypass 368 s
PASS
```
